**Drift-layer thickness and doping from a capacitance plateau**

For a one-sided junction on a uniformly doped layer, the program infers \(d=\varepsilon/C_p\) and \(N=2V_pC_p^2/(q\varepsilon)\). Here \(d\) is the thickness, \(N\) the net ionized donor density, \(\varepsilon\) the permittivity, \(q\) the elementary charge, \(C_p\) the plateau capacitance per area and \(V_p\) the total potential at the knee. The given readings yield 10.0 µm and \(3.9\times10^{15}\) cm\(^{-3}\). An independent solution of the nonlinear Poisson equation, with mobile electrons and a doped substrate, is asserted to reproduce the capacitance curve, the knee, the plateau and the peak field within stated tolerances. The program also asserts that the formulas recover the thickness and doping of a second device from its computed curve. A two-step doping profile is asserted to share the knee and plateau of the uniform layer while differing at 100 V, so these two readings alone do not establish uniformity. The output also gives the sizes of several neglected effects; among them, the choice of permittivity changes the inferred values most.

## Check in Python

```python
"""
Result under test: a one-sided junction on a uniformly doped drift layer has
a capacitance per area that flattens at C_p = eps/d once the total potential
exceeds V_p = q N d^2/(2 eps).  Hence d = eps/C_p and N = 2 V_p C_p^2/(q eps).
Symbols: d thickness, N net ionized donor density, eps permittivity,
V total potential (bias plus built-in), W depletion edge, C capacitance/area.
The inference is made in Hartree atomic units (q = 1, eps = eps_r/(4 pi)).
The independent check solves the nonlinear Poisson equation in SI units with
mobile electrons and a doped substrate, and differentiates the charge.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded

q = sc.e
eps_r = 8.9
eps = eps_r * sc.epsilon_0
temperature = 300.0
v_thermal = sc.k * temperature / q
n_substrate = 2e24          # m^-3, rough typical value
plateau_read = 0.788e-5     # F/m^2, the given 0.788 nF/cm^2
knee_read = 400.0           # V
to_nf_cm2 = 1e5             # F/m^2 to nF/cm^2

# Inference in atomic units
bohr = sc.physical_constants["Bohr radius"][0]
hartree_volt = sc.physical_constants["Hartree energy in eV"][0]
cap_unit = q / hartree_volt / bohr**2
cap_au = plateau_read / cap_unit
knee_au = knee_read / hartree_volt
d_au = eps_r / (4 * np.pi * cap_au)
doping_au = 8 * np.pi * knee_au * cap_au**2 / eps_r
d = d_au * bohr
doping = doping_au / bohr**3


def solve_surface_field(voltage, thickness, profile):
    """Field at the junction (V/m) from the nonlinear Poisson equation."""
    fine_start = thickness - 0.2e-6
    coarse_count = int(round(fine_start / 10e-9)) + 1
    x = np.concatenate([
        np.linspace(0, fine_start, coarse_count),
        np.linspace(fine_start, thickness + 0.15e-6, 701)[1:]])
    h = np.diff(x)
    mid = 0.5 * (x[1:] + x[:-1])
    in_drift = mid < thickness
    donors = np.where(in_drift, profile(mid), n_substrate)
    strength = q / (eps * v_thermal)
    target = voltage / v_thermal

    # Starting guess only: sharp-edge depletion potential
    drift_donors = np.where(in_drift, donors, 0.0)
    charge = np.concatenate([[0], np.cumsum(drift_donors * h)])
    moment = np.concatenate([[0], np.cumsum(drift_donors * mid * h)])
    last = coarse_count + 400
    total = strength * moment[-1]
    if target < total:
        edge = np.interp(target / strength, moment[:last], x[:last])
    else:
        edge = thickness
    edge_charge = np.interp(edge, x, charge)
    edge_moment = np.interp(edge, x, moment)
    phi = -strength * (edge_moment - moment - x * (edge_charge - charge))
    phi = np.where(x < edge, phi, 0.0)
    phi -= max(0.0, target - total) * np.clip(1 - x / thickness, 0, None)
    node_donors = np.append(donors, n_substrate)
    phi += np.log(node_donors / n_substrate)
    phi[0], phi[-1] = -target, 0.0

    # Newton iteration; phi = 0 is an upper bound of the solution
    volume = 0.5 * (h[1:] + h[:-1])
    fixed = 0.5 * (h[1:] * donors[1:] + h[:-1] * donors[:-1])
    bands = np.zeros((3, len(x) - 2))
    bands[0, 1:] = -1 / h[1:-1]
    bands[2, :-1] = -1 / h[1:-1]
    for _ in range(400):
        electrons = n_substrate * np.exp(phi[1:-1]) * volume
        slope = np.diff(phi) / h
        residual = -np.diff(slope) - strength * (fixed - electrons)
        bands[1] = 1 / h[1:] + 1 / h[:-1] + strength * electrons
        step = solve_banded((1, 1), bands, -residual)
        updated = np.minimum(phi[1:-1] + step, 0.0)
        change = np.max(np.abs(updated - phi[1:-1]))
        phi[1:-1] = updated
        if change < 1e-6:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    # half of the first cell's donor charge lies between node and midpoint
    return (phi[1] - phi[0]) / h[0] * v_thermal + q * donors[0] * h[0] / (2 * eps)


def capacitance(voltage, thickness, profile):
    """Derivative of junction charge by potential, central difference."""
    upper = solve_surface_field(voltage + 0.5, thickness, profile)
    lower = solve_surface_field(voltage - 0.5, thickness, profile)
    return eps * (upper - lower)


def knee_from_curve(v1, c1, v2, c2, c_flat):
    """Potential where the line of 1/C^2 through two points meets the plateau."""
    y1, y2 = c1**-2, c2**-2
    return v1 + (c_flat**-2 - y1) * (v2 - v1) / (y2 - y1)


def doping_from_slope(v1, c1, v2, c2):
    return 2 * (v2 - v1) / (q * eps * (c2**-2 - c1**-2))


def uniform(x):
    return np.full_like(x, doping)


def two_step(x):
    return np.where(x < d / 2, 2.5 * doping, 0.5 * doping)


# Forward test: inferred layer must reproduce the readings and the curve
voltages = [100, 200, 300, 380, 400, 420, 600, 1200]
curve = {v: capacitance(v, d, uniform) for v in voltages}
assert abs(curve[600] / plateau_read - 1) < 3e-3
for v in (100, 200, 300):
    assert abs(curve[v] / (plateau_read * np.sqrt(knee_read / v)) - 1) < 3e-3
assert curve[380] > 1.02 * plateau_read
assert abs(curve[420] / plateau_read - 1) < 1e-2
knee_uniform = knee_from_curve(100, curve[100], 300, curve[300], curve[600])
assert abs(knee_uniform / knee_read - 1) < 5e-3

# Blind recovery of a different device
d_other, n_other = 6e-6, 8e21


def other_profile(x):
    return np.full_like(x, n_other)


c_a, c_b, c_flat = [capacitance(v, d_other, other_profile)
                    for v in (60, 180, 450)]
knee_other = knee_from_curve(60, c_a, 180, c_b, c_flat)
d_found = eps / c_flat
n_found = 2 * knee_other * c_flat**2 / (q * eps)
assert abs(d_found / d_other - 1) < 5e-3
assert abs(n_found / n_other - 1) < 1e-2

# Non-uniform layer with the same first moment of doping
step_curve = {v: capacitance(v, d, two_step) for v in (100, 150, 300, 350, 600)}
knee_step = knee_from_curve(300, step_curve[300], 350, step_curve[350],
                            step_curve[600])
near = doping_from_slope(100, step_curve[100], 150, step_curve[150])
far = doping_from_slope(300, step_curve[300], 350, step_curve[350])
assert abs(step_curve[600] / curve[600] - 1) < 2e-3
assert abs(knee_step / knee_read - 1) < 5e-3
assert step_curve[100] > 1.3 * curve[100]
assert abs(near / (2.5 * doping) - 1) < 1e-2
assert abs(far / (0.5 * doping) - 1) < 1e-2

# Peak fields
peak_uniform = solve_surface_field(600, d, uniform)
peak_step = solve_surface_field(600, d, two_step)
assert abs(peak_uniform / ((600 + knee_read) / d) - 1) < 3e-3
step_charge_field = q * 1.5 * doping * d / eps
assert abs(peak_step / (step_charge_field + (600 - knee_read) / d) - 1) < 3e-3

# Sizes of neglected effects (rough typical inputs)
substrate_width = eps * (1200 - knee_read) / d / (q * n_substrate)
plateau_drop = 1 - curve[1200] / curve[600]
width_600 = eps * (600 - knee_read) / d / (q * n_substrate)
assert abs(plateau_drop / ((substrate_width - width_600) / d) - 1) < 0.2
n_acceptor = 1e25
p_width = eps * peak_uniform / (q * n_acceptor)
thermal_offset = v_thermal * (1 + np.log(n_substrate / doping))
mass = 0.2 * sc.m_e
band_density = 2 * (mass * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5
degeneracy_shift = v_thermal * n_substrate / (band_density * np.sqrt(8))
eps_r_alt = 10.0
d_alt = eps_r_alt * sc.epsilon_0 / plateau_read
n_alt = 2 * knee_read * plateau_read**2 / (q * eps_r_alt * sc.epsilon_0)
built_in = 3.2
radius = 0.5e-3
critical_field = 3e8
breakdown = critical_field * d - knee_read
debye = np.sqrt(eps * v_thermal / (q * doping))

print(f"Input plateau capacitance: {plateau_read*to_nf_cm2:.3f} nF/cm2")
print(f"Input knee, total potential: {knee_read:.0f} V")
print(f"Input relative permittivity: {eps_r:.1f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Plateau capacitance per area: {cap_au:.4e} atomic units")
print(f"Knee potential: {knee_au:.3f} atomic units")
print(f"Inferred thickness: {d*1e6:.2f} um = {d_au:.4e} bohr")
print(f"Inferred doping: {doping*1e-6:.3e} cm^-3 = {doping_au:.3e} bohr^-3")
print(f"Sheet density N d, uniform layer: {doping*d*1e-4:.3e} cm^-2")
print(f"Substrate doping in Poisson solution: {n_substrate*1e-6:.1e} cm^-3")
for v in voltages:
    print(f"Poisson C, uniform layer, {v} V: {curve[v]*to_nf_cm2:.4f} nF/cm2")
print(f"Knee from uniform Poisson curve: {knee_uniform:.1f} V")
print(f"Second device, true thickness: {d_other*1e6:.2f} um")
print(f"Second device, recovered thickness: {d_found*1e6:.3f} um")
print(f"Second device, true doping: {n_other*1e-6:.2e} cm^-3")
print(f"Second device, recovered doping: {n_found*1e-6:.3e} cm^-3")
print(f"Two-step layer, C at 100 V: {step_curve[100]*to_nf_cm2:.4f} nF/cm2")
print(f"Two-step layer, C at 600 V: {step_curve[600]*to_nf_cm2:.4f} nF/cm2")
print(f"Two-step layer, knee: {knee_step:.1f} V")
print(f"Two-step layer, near doping from slope: {near*1e-6:.3e} cm^-3")
print(f"Two-step layer, far doping from slope: {far*1e-6:.3e} cm^-3")
print(f"Peak field at 600 V, uniform: {peak_uniform*1e-8:.3f} MV/cm")
print(f"Peak field at 600 V, two-step: {peak_step*1e-8:.3f} MV/cm")
print(f"Debye length in drift layer: {debye*1e9:.1f} nm")
print(f"Substrate depletion at 1200 V: {substrate_width*1e9:.1f} nm")
print(f"Plateau drop from 600 to 1200 V: {100*plateau_drop:.2f} %")
print(f"Rough p-side acceptor density: {n_acceptor*1e-6:.0e} cm^-3")
print(f"p-side depletion at 600 V: {p_width*1e9:.1f} nm")
print(f"Thermal offset of total potential: {thermal_offset:.2f} V")
print(f"Substrate degeneracy shift (mass 0.2): {degeneracy_shift*1e3:.1f} mV")
print(f"Rough built-in potential: {built_in:.1f} V")
print(f"Doping error if it is omitted: {100*built_in/knee_read:.1f} %")
print(f"Diode radius for edge estimate: {radius*1e3:.1f} mm")
print(f"Edge spreading, order d/radius: {100*d/radius:.1f} %")
print(f"Alternative rough permittivity: {eps_r_alt:.1f}")
print(f"Thickness with alternative: {d_alt*1e6:.2f} um")
print(f"Doping with alternative: {n_alt*1e-6:.2e} cm^-3")
print(f"Doping change for 1 % in C: {100*(1.01**2-1):.2f} %")
print(f"Doping change for 10 V in knee: {100*10/knee_read:.1f} %")
print(f"Rough critical field: {critical_field*1e-8:.1f} MV/cm")
print(f"Potential at this peak field, uniform: {breakdown:.0f} V")
print("checks complete")
```

Output:

```
Input plateau capacitance: 0.788 nF/cm2
Input knee, total potential: 400 V
Input relative permittivity: 8.9
Temperature: 300 K
Plateau capacitance per area: 3.7477e-06 atomic units
Knee potential: 14.700 atomic units
Inferred thickness: 10.00 um = 1.8898e+05 bohr
Inferred doping: 3.935e+15 cm^-3 = 5.830e-10 bohr^-3
Sheet density N d, uniform layer: 3.935e+12 cm^-2
Substrate doping in Poisson solution: 2.0e+18 cm^-3
Poisson C, uniform layer, 100 V: 1.5775 nF/cm2
Poisson C, uniform layer, 200 V: 1.1149 nF/cm2
Poisson C, uniform layer, 300 V: 0.9102 nF/cm2
Poisson C, uniform layer, 380 V: 0.8088 nF/cm2
Poisson C, uniform layer, 400 V: 0.7932 nF/cm2
Poisson C, uniform layer, 420 V: 0.7894 nF/cm2
Poisson C, uniform layer, 600 V: 0.7876 nF/cm2
Poisson C, uniform layer, 1200 V: 0.7865 nF/cm2
Knee from uniform Poisson curve: 400.6 V
Second device, true thickness: 6.00 um
Second device, recovered thickness: 6.006 um
Second device, true doping: 8.00e+15 cm^-3
Second device, recovered doping: 8.005e+15 cm^-3
Two-step layer, C at 100 V: 2.4939 nF/cm2
Two-step layer, C at 600 V: 0.7876 nF/cm2
Two-step layer, knee: 400.4 V
Two-step layer, near doping from slope: 9.836e+15 cm^-3
Two-step layer, far doping from slope: 1.967e+15 cm^-3
Peak field at 600 V, uniform: 1.000 MV/cm
Peak field at 600 V, two-step: 1.400 MV/cm
Debye length in drift layer: 56.8 nm
Substrate depletion at 1200 V: 19.7 nm
Plateau drop from 600 to 1200 V: 0.15 %
Rough p-side acceptor density: 1e+19 cm^-3
p-side depletion at 600 V: 4.9 nm
Thermal offset of total potential: 0.19 V
Substrate degeneracy shift (mass 0.2): 8.1 mV
Rough built-in potential: 3.2 V
Doping error if it is omitted: 0.8 %
Diode radius for edge estimate: 0.5 mm
Edge spreading, order d/radius: 2.0 %
Alternative rough permittivity: 10.0
Thickness with alternative: 11.24 um
Doping with alternative: 3.50e+15 cm^-3
Doping change for 1 % in C: 2.01 %
Doping change for 10 V in knee: 2.5 %
Rough critical field: 3.0 MV/cm
Potential at this peak field, uniform: 2600 V
checks complete
```
